# Periodic compound coverage on a rotating tube target in reactive sputtering: test program

```python
"""
Periodic compound coverage of a rotating tube target in reactive sputtering.

Result under test: a surface element relaxes at rate k_e towards th_e for a
time t_e (exposed to ions), then at rate k_s towards th_s for a time t_s
(shielded from ions, still reached by gas). With a = k_e t_e, b = k_s t_s,
E = exp(-a), S = exp(-b), the unique periodic coverage is
  entering exposure: (th_s (1-S) + th_e S (1-E)) / (1 - S E)
  leaving exposure:  (th_e (1-E) + th_s E (1-S)) / (1 - S E)
and deviations shrink by S E per turn. With
  G = 2 / (coth(a/2) + coth(b/2))
the mean coverages are th_e + (th_s-th_e) G/a (exposed) and
th_s - (th_s-th_e) G/b (shielded).
The independent road is an implicit-midpoint march of the rate equation.
"""
import numpy as np
from scipy import constants as const

CELLS = 7200  # angular cells per turn, 0.05 degree each


def cycle(k_e, th_e, t_e, k_s, th_s, t_s):
    """Closed formulas: entry, exit, exposed mean, shielded mean, factor."""
    a, b = k_e * t_e, k_s * t_s
    E, S = np.exp(-a), np.exp(-b)
    entry = (th_s * (1 - S) + th_e * S * (1 - E)) / (1 - S * E)
    leave = (th_e * (1 - E) + th_s * E * (1 - S)) / (1 - S * E)
    G = 2 / (1 / np.tanh(a / 2) + 1 / np.tanh(b / 2))
    return (entry, leave, th_e + (th_s - th_e) * G / a,
            th_s - (th_s - th_e) * G / b, S * E)


def march(gain, rate, period, start, turns):
    """Integrate d(theta)/dt = gain - rate*theta; return the last turn."""
    dt = period / len(gain)
    denominator = 1 + 0.5 * dt * rate
    keep = ((1 - 0.5 * dt * rate) / denominator).tolist()
    add = (dt * gain / denominator).tolist()
    theta = start
    for _ in range(turns):
        path = [theta]
        for factor, term in zip(keep, add):
            theta = factor * theta + term
            path.append(theta)
    return np.array(path)


def march_two_stage(k_e, th_e, k_s, th_s, period, n_exposed, start, turns):
    exposed = np.arange(CELLS) < n_exposed
    rate = np.where(exposed, k_e, k_s)
    gain = rate * np.where(exposed, th_e, th_s)
    path = march(gain, rate, period, start, turns)
    middle = 0.5 * (path[1:] + path[:-1])
    return path, middle[:n_exposed].mean(), middle[n_exposed:].mean()


# ---- tests of the closed formulas on varied parameters ----
rng = np.random.default_rng(4)
largest_error = 0.0
for _ in range(6):
    n_exp = int(rng.integers(600, 4000))
    period = rng.uniform(0.5, 5.0)
    t_e = period * n_exp / CELLS
    t_s = period - t_e
    k_e, k_s = rng.uniform(0.4, 4.0) / t_e, rng.uniform(0.4, 4.0) / t_s
    th_e, th_s = rng.uniform(0, 1, 2)
    formula = cycle(k_e, th_e, t_e, k_s, th_s, t_s)
    path, mean_e, mean_s = march_two_stage(
        k_e, th_e, k_s, th_s, period, n_exp, 0.5, 40)
    low = march_two_stage(k_e, th_e, k_s, th_s, period, n_exp, 0.0, 1)[0]
    high = march_two_stage(k_e, th_e, k_s, th_s, period, n_exp, 1.0, 1)[0]
    marched = (path[0], path[n_exp], mean_e, mean_s, high[-1] - low[-1])
    error = np.max(np.abs(np.array(formula) - np.array(marched)))
    largest_error = max(largest_error, error)
assert largest_error < 2e-5  # second-order discretization error of the march

# fast and slow limits of the exposed mean, th_e = 0.2, th_s = 0.9
n_exp = 600
frac = n_exp / CELLS
a, b = 0.4, 0.3
mean_fast = march_two_stage(a / frac, 0.2, b / (1 - frac), 0.9,
                            1.0, n_exp, 0.5, 50)[1]
fast_ratio = (mean_fast - 0.2) / (0.7 * b / (a + b))
fast_check = (1 - fast_ratio) / (a * b / 12)
assert abs(fast_check - 1) < 0.03  # next order in the period is left out
a, b = 40.0, 12.0
mean_slow = march_two_stage(a / frac, 0.2, b / (1 - frac), 0.9,
                            1.0, n_exp, 0.5, 4)[1]
slow_check = (mean_slow - 0.2) * a / 0.7
assert abs(slow_check - 1) < 1e-3

# ---- worked example: aluminium tube, argon with a little oxygen ----
rpm = 20.0
exposed_deg = 30.0
ion_current = 50.0          # mA/cm2
p_oxygen, p_total = 1e-5, 3e-3   # Torr
gas_temperature = 300.0     # K
sticking = 0.1              # per O2 molecule on bare metal
site_density = 1e15         # metal sites per cm2
oxygen_per_site = 1.5       # Al2O3
yield_metal, yield_compound = 0.6, 0.03   # Al atoms per ion
metal_density = 6e22        # Al atoms per cm3

period = 60 / rpm
t_e = period * exposed_deg / 360
t_s = period - t_e
ion_flux = ion_current * 1e-3 / const.e
mass_o2 = 31.998 * const.atomic_mass
gas_flux = (p_oxygen * const.torr
            / np.sqrt(2 * np.pi * mass_o2 * const.k * gas_temperature)) * 1e-4
oxygen_capacity = oxygen_per_site * site_density
r_chem = 2 * sticking * gas_flux / oxygen_capacity
g_ion = 2 * (p_oxygen / p_total) * ion_flux / oxygen_capacity
s_sput = yield_compound * ion_flux / site_density


def target(chem, ion, sput, te, ts, burial=0.0):
    k_exp = chem + ion + sput
    k_shi = chem + burial
    return cycle(k_exp, (chem + ion) / k_exp, te, k_shi, chem / k_shi, ts)


def metal_flux(mean_coverage):
    return ion_flux * (yield_metal * (1 - mean_coverage)
                       + yield_compound * mean_coverage)


k_e = r_chem + g_ion + s_sput
th_e = (r_chem + g_ion) / k_e
a, b = k_e * t_e, r_chem * t_s
entry, leave, mean_e, mean_s, factor = target(r_chem, g_ion, s_sput, t_e, t_s)
fast_limit = th_e + (1 - th_e) * b / (a + b)

print("INPUTS (rough typical values)")
print(f"rotation {rpm:.0f} rpm, exposed angle {exposed_deg:.0f} deg")
print(f"ion current density {ion_current:.0f} mA/cm2")
print(f"O2 pressure {p_oxygen:.0e} Torr, total {p_total:.0e} Torr")
print(f"gas temperature {gas_temperature:.0f} K, sticking {sticking}")
print(f"metal sites {site_density:.1e} /cm2, O per site {oxygen_per_site}")
print(f"Al atoms per ion: metal {yield_metal}, oxide {yield_compound}")
print(f"Al atom density {metal_density:.1e} /cm3")
print("RATES AND STAGES")
print(f"period {period:.3f} s, exposed {t_e:.3f} s, shielded {t_s:.3f} s")
print(f"ion flux {ion_flux:.3e} /cm2/s, O2 flux {gas_flux:.3e} /cm2/s")
print(f"chemisorption rate r {r_chem:.4f} /s")
print(f"reactive-ion rate g {g_ion:.4f} /s")
print(f"sputter removal rate s {s_sput:.4f} /s")
print(f"k_e {k_e:.4f} /s, theta_e {th_e:.4f}")
print(f"a {a:.4f}, b {b:.4f}")
print(f"E {np.exp(-a):.4f}, S {np.exp(-b):.4f}, SE {factor:.5f}")
print("PERIODIC COVERAGE")
print(f"entering race track {entry:.4f}, leaving {leave:.4f}")
print(f"swing {entry - leave:.4f}, G {(entry - leave) / (1 - th_e):.4f}")
print(f"mean: race track {mean_e:.4f}, shielded {mean_s:.4f}")
print(f"fast-rotation limit of race-track mean {fast_limit:.4f}")
print(f"metal flux, rotating {metal_flux(mean_e):.3e} /cm2/s")
print(f"metal flux, stationary {metal_flux(th_e):.3e} /cm2/s")
print(f"ratio rotating/stationary {metal_flux(mean_e)/metal_flux(th_e):.3f}")

# speed dependence, each row checked by the march
print("SPEED: rpm, entering, leaving, race-track mean, flux ratio")
marched_means = []
for speed in (1, 5, 10, 20, 40, 80):
    turn = 60 / speed
    row = target(r_chem, g_ion, s_sput, turn * frac, turn * (1 - frac))
    numeric = march_two_stage(k_e, th_e, r_chem, 1.0, turn, n_exp, 0.5, 30)[1]
    assert abs(numeric - row[2]) < 1e-4
    marched_means.append(numeric)
    ratio = metal_flux(row[2]) / metal_flux(th_e)
    print(f"{speed:3d}  {row[0]:.4f}  {row[1]:.4f}  {row[2]:.4f}  {ratio:.3f}")
assert np.all(np.diff(marched_means) > 0)
assert th_e < marched_means[0] and marched_means[-1] < fast_limit


# ---- effects left out: current-weighted race-track mean ----
def profile_mean(weight):
    """weight = local ion current / nominal current, over one turn."""
    gain = r_chem + g_ion * weight
    path = march(gain, gain + s_sput * weight, period, 0.5, 12)
    middle = 0.5 * (path[1:] + path[:-1])
    return np.sum(weight * middle) / np.sum(weight)


angle = (np.arange(CELLS) + 0.5) * 360 / CELLS
lane, gap = exposed_deg / 2, 30.0
two_lanes = ((angle < lane) | ((angle > lane + gap)
                               & (angle < 2 * lane + gap))).astype(float)
sigma = 12.0
bell = np.exp(-0.5 * ((angle - 180) / sigma) ** 2)
bell *= exposed_deg / 360 / bell.mean()  # same ion dose per turn
mean_lanes, mean_bell = profile_mean(two_lanes), profile_mean(bell)

# Returned metal: buried oxide is counted as lost in this estimate. In a
# layered surface the thin metal is sputtered off within milliseconds of a
# pass and the oxide reappears, so the mean rises instead, to about 0.39.
return_fraction = 0.01
burial = (return_fraction * metal_flux(mean_e) * t_e / t_s) / site_density
redeposited = target(r_chem, g_ion, s_sput, t_e, t_s, burial)
buried = burial * redeposited[3] * t_s
two_layer = target(r_chem / 2, g_ion / 2, s_sput / 2, t_e, t_s)[2]
no_implant = target(r_chem, 0.0, s_sput, t_e, t_s)[2]
dissociated = 0.05
atom_rate = 2 * np.sqrt(2) * dissociated * gas_flux / oxygen_capacity
with_atoms = target(r_chem, g_ion + atom_rate, s_sput, t_e, t_s)[2]
low_stick = target(r_chem / 2, g_ion, s_sput, t_e, t_s)[2]
high_stick = target(r_chem * 2, g_ion, s_sput, t_e, t_s)[2]
depth_nm = metal_flux(mean_e) * t_e / metal_density * 1e7
implant_ratio = 2 * (p_oxygen / p_total) / yield_metal

print("LEFT OUT: race-track mean coverage with the effect")
print(f"two {lane:.0f} deg lanes, {gap:.0f} deg gap: {mean_lanes:.4f}")
print(f"bell-shaped current, sigma {sigma:.0f} deg: {mean_bell:.4f}")
print(f"{100*return_fraction:.0f}% of metal redeposited, if buried oxide were lost: {redeposited[2]:.4f}")
print(f"  burial rate {burial:.4f} /s, buried {buried:.3f} layer per turn")
print(f"oxide two layers thick, bare area = missing oxide (all rates halved): {two_layer:.4f}")
print(f"{100*dissociated:.0f}% of O2 dissociated, atoms stick: {with_atoms:.4f}")
print(f"implanted O forms no surface oxide: {no_implant:.4f}")
print(f"  metal eroded per pass, race-track average {depth_nm:.2f} nm")
print(f"  steady implanted O per Al in bare metal {implant_ratio:.4f}")
print(f"sticking halved: {low_stick:.4f}, doubled: {high_stick:.4f}")
print("CHECKS")
print(f"largest error, formulas against march {largest_error:.1e}")
print(f"fast-limit correction, found/predicted {fast_check:.4f}")
print(f"slow-limit excess, found/predicted {slow_check:.5f}")
print("tests ok")
```

It prints:

```
INPUTS (rough typical values)
rotation 20 rpm, exposed angle 30 deg
ion current density 50 mA/cm2
O2 pressure 1e-05 Torr, total 3e-03 Torr
gas temperature 300 K, sticking 0.1
metal sites 1.0e+15 /cm2, O per site 1.5
Al atoms per ion: metal 0.6, oxide 0.03
Al atom density 6.0e+22 /cm3
RATES AND STAGES
period 3.000 s, exposed 0.250 s, shielded 2.750 s
ion flux 3.121e+17 /cm2/s, O2 flux 3.585e+15 /cm2/s
chemisorption rate r 0.4780 /s
reactive-ion rate g 1.3870 /s
sputter removal rate s 9.3623 /s
k_e 11.2273 /s, theta_e 0.1661
a 2.8068, b 1.3146
E 0.0604, S 0.2686, SE 0.01622
PERIODIC COVERAGE
entering race track 0.7861, leaving 0.2036
swing 0.5825, G 0.6986
mean: race track 0.3737, shielded 0.5569
fast-rotation limit of race-track mean 0.4321
metal flux, rotating 1.208e+17 /cm2/s
metal flux, stationary 1.577e+17 /cm2/s
ratio rotating/stationary 0.766
SPEED: rpm, entering, leaving, race-track mean, flux ratio
  1  1.0000  0.1661  0.1810  0.983
  5  0.9957  0.1661  0.2400  0.917
 10  0.9401  0.1689  0.3035  0.845
 20  0.7861  0.2036  0.3737  0.766
 40  0.6265  0.2793  0.4135  0.721
 80  0.5293  0.3462  0.4271  0.706
LEFT OUT: race-track mean coverage with the effect
two 15 deg lanes, 30 deg gap: 0.3872
bell-shaped current, sigma 12 deg: 0.3774
1% of metal redeposited, if buried oxide were lost: 0.3418
  burial rate 0.1098 /s, buried 0.153 layer per turn
oxide two layers thick, bare area = missing oxide (all rates halved): 0.4135
5% of O2 dissociated, atoms stick: 0.3868
implanted O forms no surface oxide: 0.3134
  metal eroded per pass, race-track average 5.03 nm
  steady implanted O per Al in bare metal 0.0111
sticking halved: 0.2926, doubled: 0.4411
CHECKS
largest error, formulas against march 1.0e-07
fast-limit correction, found/predicted 0.9880
slow-limit excess, found/predicted 0.99999
tests ok
```
